**Silicon step from linear-parabolic oxidation of two regions**

For silicon that is level at the start, the program evaluates the step $s=f[x_b-(x_c-x_0)]$, where $x_b$ and $x_c$ are the final oxide thicknesses of the bare and covered regions, $x_0$ is the initial covered thickness, and $f$ is the silicon depth consumed per thickness of oxide grown. It asserts that a layer-by-layer time march reproduces the thicknesses, the steps in the silicon and in the oxide top, the head start, and the reversed step for a locally grown first oxide. A march to 2000 h must come within 2 % of the long-time limit $fx_0$ without exceeding it. A time-dependent diffusion calculation with a moving interface must agree with the growth law to within 1 nm, with a departure that grows about tenfold when the stored oxidant does. The silicon atom density is checked against mass density, and the sideways decay constant against a matrix eigenvalue. Each listed change of conditions must alter the step by less than 10 %. The output gives a step of 137.7 nm after one hour, a long-time limit of 220.8 nm, and −83.1 nm for the locally grown first oxide.

## Program and output

```python
"""Silicon step after steam oxidation of bare and oxide-covered regions.

Result under test: step = f * (x_bare - (x_covered - x_initial)), where
x*x + A*x = B*t + x_initial**2 + A*x_initial for each region.
A, B: linear-parabolic constants (um, um^2/h); t: time (h);
x: oxide thickness (um); f: silicon depth consumed per oxide thickness.
The silicon surface is level at the start. A positive step means that
the initially bare region has the lower silicon surface.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

A = 0.11
B = 0.51
hours = 1.0
x_initial = 0.500

# Atom densities in cm^-3; the oxide mass density is a rough typical value.
mass_si, mass_o = 28.085, 15.999
oxide_density = 2.20
lattice_cm = constants.value("lattice parameter of silicon") * 100
n_si = 8 / lattice_cm**3
n_oxide = oxide_density * constants.N_A / (mass_si + 2 * mass_o)
f = n_oxide / n_si
n_si_from_mass = 2.33 * constants.N_A / mass_si
assert abs(n_si_from_mass / n_si - 1) < 0.005


def thickness(a, b, t, start):
    return -a / 2 + np.sqrt(a * a / 4 + b * t + start**2 + a * start)


def silicon_step(a=A, b=B, t=hours, start=x_initial, fraction=f, native=0.0):
    grown_bare = thickness(a, b, t, native) - native
    grown_covered = thickness(a, b, t, start) - start
    return fraction * (grown_bare - grown_covered)


x_bare = thickness(A, B, hours, 0.0)
x_covered = thickness(A, B, hours, x_initial)
growth_covered = x_covered - x_initial
step = silicon_step()
top_step = x_initial - (1 - f) * (x_bare - growth_covered)
head_start = (x_initial**2 + A * x_initial) / B


def march(start, duration, silicon_level=0.0, count=20000):
    """Move the silicon and oxide surfaces by small midpoint time steps."""
    silicon, top = silicon_level, silicon_level + start
    dt = duration / count
    for _ in range(count):
        x = top - silicon
        middle = x + 0.5 * dt * B / (A + 2 * x)
        added = dt * B / (A + 2 * middle)
        silicon -= f * added
        top += (1 - f) * added
    return silicon, top


bare_si, bare_top = march(0.0, hours)
covered_si, covered_top = march(x_initial, hours)
assert abs((bare_top - bare_si) - x_bare) < 1e-6
assert abs((covered_top - covered_si) - x_covered) < 1e-6
assert abs((covered_si - bare_si) - step) < 1e-6
assert abs((covered_top - bare_top) - top_step) < 1e-6

# The head start must grow the initial oxide from bare silicon.
first_si, first_top = march(0.0, head_start)
assert abs((first_top - first_si) - x_initial) < 1e-6

# Other history: the first oxide grew only in the covered region.
local_si, local_top = march(x_initial, hours, silicon_level=first_si)
local_step = f * (x_bare - x_covered)
assert abs((local_si - bare_si) - local_step) < 1e-6
assert local_step < 0

# Long-time limit, tested by marching for 2000 hours.
limit_step = f * x_initial
long_bare, _ = march(0.0, 2000.0, count=100000)
long_covered, _ = march(x_initial, 2000.0, count=100000)
long_step = long_covered - long_bare
assert 0.98 * limit_step < long_step < limit_step


def transient_thickness(start, storage, cells=40):
    """Diffusion in initially empty oxide with a moving reacting boundary.

    storage is oxidant solubility divided by oxidant uptake per volume.
    Concentration is scaled by solubility, position by oxide thickness.
    """
    diffusivity = B / (2 * storage)
    reaction = 2 * diffusivity / A
    h = 1 / cells
    u = np.linspace(h, 1, cells)

    def rates(_time, state):
        c, x = state[:-1], state[-1]
        speed = reaction * storage * c[-1]
        slope_end = -x * c[-1] * (reaction + speed) / diffusivity
        ghost = c[-2] + 2 * h * slope_end
        full = np.concatenate(([1.0], c, [ghost]))
        second = (full[2:] - 2 * full[1:-1] + full[:-2]) / h**2
        first = (full[2:] - full[:-2]) / (2 * h)
        change = diffusivity * second / x**2 + u * speed * first / x
        return np.append(change, speed)

    initial = np.append(np.zeros(cells), start)
    result = solve_ivp(rates, (0, hours), initial, method="BDF",
                       rtol=1e-7, atol=1e-10)
    assert result.success
    return result.y[-1, -1]


# Rough water solubility in hot oxide; two molecules per SiO2 unit.
solubility = 3e19
storage = solubility / (2 * n_oxide)
seed = 0.001
lag_bare = thickness(A, B, hours, seed) - transient_thickness(seed, storage)
lag_covered = x_covered - transient_thickness(x_initial, storage)
lag_bare_10 = (thickness(A, B, hours, seed)
               - transient_thickness(seed, 10 * storage))
lag_covered_10 = x_covered - transient_thickness(x_initial, 10 * storage)
assert 0 < lag_bare < 0.001 and 0 < lag_covered < 0.001
assert 8 < lag_bare_10 / lag_bare < 12
assert 8 < lag_covered_10 / lag_covered < 12
storage_shift = -f * (lag_bare - lag_covered)

# Separate changes of conditions, with rough typical inputs.
orientation_factor = 1.7
pressure_given, pressure_new = 640.0, 760.0
temperature = 1100 + constants.zero_Celsius
temperature_change = 10.0
energy_b, energy_linear = 0.8, 2.0
k_ev = constants.k / constants.e
inverse_change = (1 / temperature
                  - 1 / (temperature + temperature_change)) / k_ev
b_hot = B * np.exp(energy_b * inverse_change)
linear_hot = B / A * np.exp(energy_linear * inverse_change)
dense_oxide = 2.27
native_oxide = 0.002
shifts = {
    "(100) instead of (111)": silicon_step(a=A * orientation_factor) - step,
    "760 instead of 640 Torr":
        silicon_step(b=B * pressure_new / pressure_given) - step,
    "furnace 10 K hotter": silicon_step(a=b_hot / linear_hot, b=b_hot) - step,
    "oxide density 2.27 g/cm3":
        silicon_step(fraction=f * dense_oxide / oxide_density) - step,
    "2 nm native oxide": silicon_step(native=native_oxide) - step,
    "oxidant storage and filling": storage_shift,
}
assert max(abs(value) for value in shifts.values()) < 0.10 * step

# Sideways decay of an oxidant disturbance in a uniform oxide layer.
reaction_number = 2 * x_covered / A
root = brentq(lambda q: q * np.cos(q) + reaction_number * np.sin(q),
              np.pi / 2, np.pi)
nodes = 500
h = 1 / nodes
diagonal = np.full(nodes, 2 / h**2)
diagonal[-1] += 2 * reaction_number / h
off_diagonal = np.full(nodes - 1, -1 / h**2)
off_diagonal[-1] *= np.sqrt(2)
lowest = eigh_tridiagonal(diagonal, off_diagonal, select="i",
                          select_range=(0, 0), eigvals_only=True)[0]
assert abs(np.sqrt(lowest) / root - 1) < 1e-4
decay_length = x_covered / root

print(f"A = {A:.2f} um")
print(f"B = {B:.2f} um^2/h")
print(f"oxidation time = {hours:.1f} h")
print(f"initial covered oxide = {x_initial:.3f} um")
print(f"silicon atom density = {n_si:.3e} cm^-3")
print(f"oxide mass density (rough) = {oxide_density:.2f} g/cm3")
print(f"SiO2 unit density = {n_oxide:.3e} cm^-3")
print(f"silicon consumed per oxide grown f = {f:.4f}")
print(f"head start of covered region = {head_start:.4f} h")
print(f"final oxide, bare region = {x_bare:.4f} um")
print(f"final oxide, covered region = {x_covered:.4f} um")
print(f"oxide added, covered region = {growth_covered:.4f} um")
print(f"difference in oxide added = {x_bare - growth_covered:.4f} um")
print(f"silicon consumed, bare region = {f * x_bare:.4f} um")
print(f"silicon consumed, covered region = {f * growth_covered:.4f} um")
print(f"silicon step = {step:.4f} um = {step * 1000:.1f} nm")
print(f"oxide top step, covered higher = {top_step * 1000:.1f} nm")
print(f"long-time limit of silicon step = {limit_step * 1000:.1f} nm")
print(f"marched step after 2000 h = {long_step * 1000:.1f} nm")
print(f"signed step, first oxide grown locally = {local_step * 1000:.1f} nm")
print(f"rough temperature = {temperature - constants.zero_Celsius:.0f} C")
print(f"rough orientation factor = {orientation_factor:.1f}")
print(f"rough activation energy of B = {energy_b:.1f} eV")
print(f"rough activation energy of B/A = {energy_linear:.1f} eV")
print(f"rough water solubility = {solubility:.1e} cm^-3")
print(f"solubility / oxidant uptake = {storage:.2e} (no unit)")
print(f"transient thickness lag, bare = {lag_bare * 1000:.3f} nm")
print(f"transient thickness lag, covered = {lag_covered * 1000:.3f} nm")
print(f"lag ratio at 10x storage, bare = {lag_bare_10 / lag_bare:.2f}")
print("lag ratio at 10x storage, covered = "
      f"{lag_covered_10 / lag_covered:.2f}")
for label, value in shifts.items():
    print(f"step change, {label} = {value * 1000:+.2f} nm "
          f"({100 * value / step:+.2f} %)")
print(f"sideways root lambda = {root:.4f} (no unit)")
print(f"sideways decay length = {decay_length:.3f} um")
print("verified")
```

It prints:

```
A = 0.11 um
B = 0.51 um^2/h
oxidation time = 1.0 h
initial covered oxide = 0.500 um
silicon atom density = 4.994e+22 cm^-3
oxide mass density (rough) = 2.20 g/cm3
SiO2 unit density = 2.205e+22 cm^-3
silicon consumed per oxide grown f = 0.4415
head start of covered region = 0.5980 h
final oxide, bare region = 0.6613 um
final oxide, covered region = 0.8494 um
oxide added, covered region = 0.3494 um
difference in oxide added = 0.3118 um
silicon consumed, bare region = 0.2920 um
silicon consumed, covered region = 0.1543 um
silicon step = 0.1377 um = 137.7 nm
oxide top step, covered higher = 325.9 nm
long-time limit of silicon step = 220.8 nm
marched step after 2000 h = 218.6 nm
signed step, first oxide grown locally = -83.1 nm
rough temperature = 1100 C
rough orientation factor = 1.7
rough activation energy of B = 0.8 eV
rough activation energy of B/A = 2.0 eV
rough water solubility = 3.0e+19 cm^-3
solubility / oxidant uptake = 6.80e-04 (no unit)
transient thickness lag, bare = 0.080 nm
transient thickness lag, covered = 0.101 nm
lag ratio at 10x storage, bare = 9.97
lag ratio at 10x storage, covered = 9.98
step change, (100) instead of (111) = -8.89 nm (-6.46 %)
step change, 760 instead of 640 Torr = +5.52 nm (+4.01 %)
step change, furnace 10 K hotter = +2.50 nm (+1.82 %)
step change, oxide density 2.27 g/cm3 = +4.38 nm (+3.18 %)
step change, 2 nm native oxide = -0.81 nm (-0.59 %)
step change, oxidant storage and filling = +0.01 nm (+0.01 %)
sideways root lambda = 2.9527 (no unit)
sideways decay length = 0.288 um
verified
```
